# Why the Differential Effective-Medium Scheme Has No Percolation Threshold: verification in Python

```python
# Result under test: perfectly conducting spheres added by the differential
# effective-medium scheme give eps = eps_h / (1 - f)**3, finite for all f < 1.
# eps_h: host relative permittivity; eps_i: inclusion relative permittivity;
# f: total metal volume fraction; phi: volume fraction replaced in one dose.
# Radial functions u(r) multiply cos(theta) in the electric potential.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def solve_shell(phi, u_core, slope_core):
    """Laplace equation from core radius 1 to shell radius phi**(-1/3)."""
    outer = phi ** (-1 / 3)
    sol = solve_ivp(lambda r, y: [y[1], 2 * y[0] / r**2 - 2 * y[1] / r],
                    (1, outer), [u_core, slope_core], method="DOP853",
                    rtol=1e-12, atol=1e-13)
    u, slope = sol.y[:, -1]
    return outer * slope / u, slope_core * outer / u


def nested_ratio(f, n):
    return (3 * (1 - f) ** (-1 / n) - 2) ** n


def core_shell(eps_m, eps_i, phi):
    d = eps_i - eps_m
    s = eps_i + 2 * eps_m
    return eps_m * (s + 2 * phi * d) / (s - phi * d)


def log_root(func, low, high):
    return np.exp(brentq(lambda t: func(np.exp(t)), np.log(low),
                         np.log(high), xtol=1e-14))


def differential(f, eps_h, eps_i):
    return log_root(lambda e: (eps_i - e) / (eps_i - eps_h)
                    * (eps_h / e) ** (1 / 3) - (1 - f), eps_h, eps_i)


def symmetric(f, eps_h, eps_i):
    return log_root(lambda e: f * (eps_i - e) / (eps_i + 2 * e)
                    + (1 - f) * (eps_h - e) / (eps_h + 2 * e), eps_h, eps_i)


def integrate_scheme(f, eps_h, eps_i):
    def rate(x, e):
        return 3 * e * (eps_i - e) / ((1 - x) * (eps_i + 2 * e))
    start = np.array([eps_h], dtype=type(eps_i))
    return solve_ivp(rate, (0, f), start, method="DOP853",
                     rtol=1e-11, atol=1e-13).y[0, -1]


def screened_eps(x):
    """Equivalent permittivity of a metal sphere, x = radius/screening length."""
    return x / (1 / np.tanh(x) - 1 / x) - 2


# Core-shell permittivity and pole field from the numerical radial solution
for phi in (0.01, 0.1, 0.5, 0.9):
    ratio, pole = solve_shell(phi, 0.0, 1.0)
    assert abs(ratio / ((1 + 2 * phi) / (1 - phi)) - 1) < 1e-8
    assert abs(pole / (3 / (1 - phi)) - 1) < 1e-8
small_phi = 1e-4
dilute_slope = (solve_shell(small_phi, 0.0, 1.0)[0] - 1) / small_phi
assert abs(dilute_slope - 3) < 1e-3
print(f"dilute slope (d eps/eps)/d phi, numerical: {dilute_slope:.4f}")

# Repeated doses with explicit volume bookkeeping approach the cubic law
print("f | repeated doses, N=2000 | 1/(1-f)^3   (eps/eps_h)")
for f in (0.2, 0.5, 0.8):
    errors = []
    for n in (1000, 2000):
        phi = 1 - (1 - f) ** (1 / n)
        gain = solve_shell(phi, 0.0, 1.0)[0]
        metal, eps_ratio = 0.0, 1.0
        for _ in range(n):
            metal = metal * (1 - phi) + phi
            eps_ratio *= gain
        assert abs(metal - f) < 1e-10
        assert abs(eps_ratio / nested_ratio(f, n) - 1) < 1e-6
        errors.append(1 - eps_ratio * (1 - f) ** 3)
    assert 0 < errors[1] < 0.01 and 1.9 < errors[0] / errors[1] < 2.1
    print(f"{f:.1f} | {eps_ratio:.4f} | {(1 - f)**-3:.4f}")

# Every finite hierarchy stays below the differential limit and rises with N
for f in (0.2, 0.5, 0.9, 0.99):
    values = [nested_ratio(f, n) for n in (1, 2, 3, 5, 10, 100)]
    assert np.all(np.diff(values) > 0) and values[-1] < (1 - f) ** -3
print("nested sizes at f=0.5, eps/eps_h for N=1,2,3,10: "
      + ", ".join(f"{nested_ratio(0.5, n):.3f}" for n in (1, 2, 3, 10)))

# Finite contrast: implicit law against direct integration
for f in (0.2, 0.5, 0.9):
    direct = integrate_scheme(f, 1.0, 50.0)
    assert abs(direct / differential(f, 1.0, 50.0) - 1) < 1e-7

# Symmetric scheme has a threshold at one third; differential scheme has none
contrast = 1e8
print("contrast eps_i/eps_h = 1e8: f | differential | symmetric (eps/eps_h)")
for f in (0.2, 0.3, 0.4):
    dif, sym = differential(f, 1.0, contrast), symmetric(f, 1.0, contrast)
    assert abs(dif * (1 - f) ** 3 - 1) < 1e-6
    if f < 1 / 3:
        assert abs(sym * (1 - 3 * f) - 1) < 1e-5
    else:
        assert abs(sym / contrast / ((3 * f - 1) / 2) - 1) < 1e-5
    print(f"{f:.1f} | {dif:.4f} | {sym:.5g}")
h = 1e-4
sym_rate = (symmetric(0.2 + h, 1.0, 1e10)
            - symmetric(0.2 - h, 1.0, 1e10)) / (2 * h)
assert abs(sym_rate / (3 * symmetric(0.2, 1.0, 1e10) ** 2) - 1) < 1e-5

# Lossy metal in an insulating host: no conduction path at low frequency
shares = []
for size in (1e4, 1e5):
    eps = integrate_scheme(0.5, 1.0, 1j * size)
    full = 0.5 ** -3
    assert abs(eps.imag / (3 * full * (full - 1) / size) - 1) < 1e-3
    shares.append(eps.imag / size)
assert abs(shares[0] / shares[1] - 100) < 0.2
print("f=0.5, effective/metal conductivity at |eps_i|/eps_h=1e4, 1e5: "
      f"{shares[0]:.3e}, {shares[1]:.3e}")

# Screened metal sphere in a shell: formula against numerical radial solution
x_test, eps_test, phi_test = 20.0, 4.0, 0.1
inside = solve_ivp(lambda r, y: [y[1], (2 / r**2 + x_test**2) * y[0]
                                 - 2 * y[1] / r], (1e-3, 1), [1e-3, 1.0],
                   method="DOP853", rtol=1e-11, atol=1e-14).y[:, -1]
numeric = eps_test * solve_shell(phi_test, 1.0,
                                 inside[1] / inside[0] / eps_test)[0]
formula = core_shell(eps_test, screened_eps(x_test), phi_test)
assert abs(numeric / formula - 1) < 1e-6

# Worked example: gold spheres in a polymer-like gate dielectric, rough inputs
eps_h, f, film, volts = 4.0, 0.20, 1000e-9, 10.0
radii = (5e-9, 50e-9)
breakdown, barrier_eV, temperature, frequency = 3e8, 3.0, 300.0, 1e3
density, sigma = 5.9e28, 4e7
print(f"inputs: eps_h {eps_h:.1f}, f {f:.2f}, film {film*1e9:.0f} nm, "
      f"bias {volts:.0f} V")
print(f"radii: {radii[0]*1e9:.0f} nm and {radii[1]*1e9:.0f} nm; "
      f"host breakdown (rough) {breakdown/1e8:.1f} MV/cm")
print(f"barrier (rough) {barrier_eV:.1f} eV, temperature {temperature:.0f} K, "
      f"frequency {frequency/1e3:.0f} kHz")
print(f"gold (rough): electron density {density:.1e} m^-3, "
      f"conductivity {sigma:.0e} S/m")
ideal = eps_h / (1 - f) ** 3
dose = 1 - (1 - f) ** 0.5
two = eps_h * nested_ratio(f, 2)
print(f"total dose Phi = -ln(1-f): {-np.log(1 - f):.4f}")
print(f"permittivity, ideal hierarchy: {ideal:.4f}")
print(f"dose of each of two size classes: {dose:.4f}")
print(f"permittivity, two size classes: {two:.4f}")
print(f"two classes relative to ideal: {100*(two/ideal-1):.2f} %")
for name, value in (("host", eps_h), ("ideal", ideal), ("two classes", two)):
    cap = sc.epsilon_0 * value / film
    print(f"capacitance per area, {name}: {cap*1e5:.3f} nF/cm2")

# Field penetration into the metal (Thomas-Fermi, free electrons)
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
e_fermi = (sc.hbar * k_fermi) ** 2 / (2 * sc.m_e)
screening = np.sqrt(2 * sc.epsilon_0 * e_fermi / (3 * density * sc.e**2))
equivalent = [screened_eps(a / screening) for a in radii]
screened = core_shell(core_shell(eps_h, equivalent[0], dose),
                      equivalent[1], dose)
assert eps_h < screened < two
print(f"Thomas-Fermi length: {screening*1e9:.4f} nm")
print(f"equivalent sphere permittivity, 5 nm and 50 nm: "
      f"{equivalent[0]:.1f}, {equivalent[1]:.1f}")
print(f"permittivity with field penetration: {screened:.4f} "
      f"({100*(screened/two-1):.2f} %)")

# Large-sphere centres cannot lie closer to an electrode than one radius
big = radii[1]
medium_one = eps_h * nested_ratio(1 - (1 - dose), 1)


def inverse_eps(s):
    """Inverse local permittivity at distance s*big from an electrode."""
    q = 1 - s
    local = dose * 0.75 * (2 / 3 - q + q**3 / 3)
    return 1 / (medium_one * (1 + 2 * local) / (1 - local))


assert abs(inverse_eps(2.0) * two - 1) < 1e-10
layers = 2 * big * quad(inverse_eps, 0, 2)[0]
walled = film / (layers + (film - 4 * big) / two)
print(f"permittivity with electrode depletion, interior dose fixed: {walled:.4f} "
      f"({100*(walled/two-1):.2f} %)")

# Peak field and charge at breakdown: the product of pole factors assumes
# widely different radii; for 5 nm and 50 nm the peak depends on the gaps
mean_field = volts / film
peak_factor = solve_shell(dose, 0.0, 1.0)[1] ** 2
assert abs(peak_factor / (9 / (1 - f)) - 1) < 1e-7
print(f"mean field: {mean_field/1e8:.3f} MV/cm")
print(f"peak/mean host field, widely different radii: {peak_factor:.2f}")
print(f"peak host field: {peak_factor*mean_field/1e8:.3f} MV/cm")
limit = breakdown / peak_factor
print(f"mean field when peak reaches breakdown: {limit/1e8:.3f} MV/cm "
      f"({limit*film:.1f} V)")
print(f"charge at breakdown, plain host: "
      f"{sc.epsilon_0*eps_h*breakdown*100:.3f} uC/cm2")
print(f"charge at breakdown, composite: "
      f"{sc.epsilon_0*two*limit*100:.3f} uC/cm2")

# Tunnelling between small spheres: gap where conduction equals capacitance
omega = 2 * np.pi * frequency
kappa = np.sqrt(2 * sc.m_e * barrier_eV * sc.e) / sc.hbar
channels = k_fermi**2 / (4 * np.pi) * np.pi * radii[0] / (2 * kappa)
conductance = 2 * sc.e**2 / sc.h * channels
admittance = omega * 2 * np.pi * sc.epsilon_0 * eps_h * radii[0]
tunnel_gap = np.log(conductance / admittance) / (2 * kappa)
even_gap = radii[0] * ((4 * np.pi / (3 * dose)) ** (1 / 3) - 2)
assert even_gap > tunnel_gap
print(f"gap where tunnelling matters at this frequency: "
      f"{tunnel_gap*1e9:.2f} nm")
print(f"gap of small spheres on a simple cubic lattice: {even_gap*1e9:.2f} nm")

# Thermal emission with image-force lowering (flat-surface formula), and loss
# from the bulk metal conductivity (no surface scattering in small spheres)
lowering = np.sqrt(sc.e * peak_factor * mean_field
                   / (4 * np.pi * sc.epsilon_0 * eps_h))
exponent = (barrier_eV - lowering) * sc.e / (sc.k * temperature)
loss = 3 * (ideal - eps_h) * omega * sc.epsilon_0 / sigma
print(f"image-force barrier lowering at peak field: {lowering:.3f} eV")
print(f"thermal emission exponent (lowered barrier/kT): {exponent:.1f}")
print(f"loss tangent from bulk gold conductivity: {loss:.2e}")
print("checks complete")
```

It prints:

```
dilute slope (d eps/eps)/d phi, numerical: 3.0003
f | repeated doses, N=2000 | 1/(1-f)^3   (eps/eps_h)
0.2 | 1.9530 | 1.9531
0.5 | 7.9942 | 8.0000
0.8 | 124.5159 | 125.0000
nested sizes at f=0.5, eps/eps_h for N=1,2,3,10: 4.000, 5.029, 5.638, 7.029
contrast eps_i/eps_h = 1e8: f | differential | symmetric (eps/eps_h)
0.2 | 1.9531 | 2.5
0.3 | 2.9155 | 10
0.4 | 4.6296 | 1e+07
f=0.5, effective/metal conductivity at |eps_i|/eps_h=1e4, 1e5: 1.680e-06, 1.680e-08
inputs: eps_h 4.0, f 0.20, film 1000 nm, bias 10 V
radii: 5 nm and 50 nm; host breakdown (rough) 3.0 MV/cm
barrier (rough) 3.0 eV, temperature 300 K, frequency 1 kHz
gold (rough): electron density 5.9e+28 m^-3, conductivity 4e+07 S/m
total dose Phi = -ln(1-f): 0.2231
permittivity, ideal hierarchy: 7.8125
dose of each of two size classes: 0.1056
permittivity, two size classes: 7.3344
two classes relative to ideal: -6.12 %
capacitance per area, host: 3.542 nF/cm2
capacitance per area, ideal: 6.917 nF/cm2
capacitance per area, two classes: 6.494 nF/cm2
Thomas-Fermi length: 0.0587 nm
equivalent sphere permittivity, 5 nm and 50 nm: 84.1, 850.1
permittivity with field penetration: 7.0219 (-4.26 %)
permittivity with electrode depletion, interior dose fixed: 7.0955 (-3.26 %)
mean field: 0.100 MV/cm
peak/mean host field, widely different radii: 11.25
peak host field: 1.125 MV/cm
mean field when peak reaches breakdown: 0.267 MV/cm (26.7 V)
charge at breakdown, plain host: 1.063 uC/cm2
charge at breakdown, composite: 0.173 uC/cm2
gap where tunnelling matters at this frequency: 1.43 nm
gap of small spheres on a simple cubic lattice: 7.05 nm
image-force barrier lowering at peak field: 0.201 eV
thermal emission exponent (lowered barrier/kT): 108.3
loss tangent from bulk gold conductivity: 1.59e-14
checks complete
```
